# Steady populations and bond-breaking rate of a truncated harmonic ladder

## Definitions and conventions

A hydrogen atom that saturates a silicon dangling bond at a Si/SiO$_2$ interface can be removed by many small vibrational excitations, none of which could break the bond alone. The model treated here represents the bond by a harmonic oscillator of quantum $\hbar\omega$ with levels $n=0,1,\dots,N$, where $N\ge 1$ is the last level below the barrier. Its populations $p_n$ obey rate equations with these processes:

- $n\to n+1$ at rate $(n+1)u$, for $n=0,\dots,N-1$;
- $n+1\to n$ at rate $(n+1)d$, for the same $n$;
- irreversible exit from level $N$, which breaks the bond, at rate $k\ge 0$.

The coefficients $u$ and $d$ are positive, and

$$r=\frac ud<1,\qquad Z_m=1+r+\dots+r^m=\frac{1-r^{m+1}}{1-r}.$$

The ladder is *closed* if $k=0$. It is *open* if $k>0$. An open ladder loses all its population in the end, so it has a true steady state only if it is *replenished*: each broken bond is replaced at once by a fresh bond in level 0. The breaking rate $R$ is defined without replenishment, as the inverse mean lifetime of a bond that starts in level 0.

The model leaves out anharmonicity, jumps of several quanta, coherence between levels, recapture of the hydrogen, and direct electronic dissociation.

## Theorem

**(a)** In the steady state of the closed ladder, $p_{n+1}/p_n=r$ on every rung.

**(b)** In the steady state of the replenished open ladder, the ratio at the top is

$$\frac{p_N}{p_{N-1}}=\frac{Nu}{Nd+k}.$$

**(c)** For $r\to0$ at fixed $N$,

$$R=\frac{k\,r^N}{1+k/(Nd)}\,[1+O(r)],$$

with an error bound that is uniform in $k>0$.

**(d)** If the exit is the next step of the ladder, $k=(N+1)u$, then

$$R=(N+1)\,u\,r^N\left[1-\frac{2N+1}{N}\,r+O(r^2)\right].$$

The leading rate is therefore $(N+1)u\,(u/d)^N$.

## Lemma 1: why the rates are linear in $n$

Let the environment couple to the displacement $x$ of an oscillator of mass $m$. With $x=\sqrt{\hbar/(2m\omega)}\,(a+a^\dagger)$ and $a^\dagger|n\rangle=\sqrt{n+1}\,|n+1\rangle$,

$$|\langle n+1|x|n\rangle|^2=\frac{\hbar}{2m\omega}(n+1),\qquad \langle n+2|x|n\rangle=0 .$$

In lowest-order perturbation theory a transition rate is this square times a strength of the environment at the energy exchanged. All rungs exchange the same energy $\hbar\omega$, so the strength is common to all of them and only the factor $n+1$ varies. Absorption and emission have different strengths, which are contained in $u$ and $d$.

Two sources are used below. A thermal bath with occupation $n_B=1/(e^{\hbar\omega/k_BT}-1)$ contributes $\gamma n_B$ upward and $\gamma(n_B+1)$ downward, where $\gamma$ is the decay rate of level 1 at zero temperature if the bath takes the energy $\hbar\omega$ in one quantum. A Si–H stretch quantum is several times the highest silicon phonon energy, so its decay needs several bath quanta. Detailed balance then keeps the same form, but $\gamma$, the downward minus the upward coefficient, depends on temperature. For four quanta of 62.5 meV it is about 1.45 times larger at 300 K than at 0 K. Energetic electrons are assumed to contribute the same coefficient $s$ in both directions. For electrons of energy $E$ with mostly empty final states, this typically neglects a relative difference of order $\hbar\omega/E$, which changes $d$ by about $s\,\hbar\omega/E$ and the breaking rate by a relative amount of order $N(s/d)\,\hbar\omega/E$. For a weak source this is small when $E\gg\hbar\omega$. For $s\gtrsim\gamma$ it requires $E\gg N\hbar\omega$, an energy above the barrier, where the neglected direct dissociation also matters. Then

$$u=\gamma n_B+s,\qquad d=\gamma(n_B+1)+s,\qquad d-u=\gamma .$$

## Proof of (a)

The net upward current between levels $n$ and $n+1$ is

$$I_n=(n+1)\,(u\,p_n-d\,p_{n+1}).$$

Level 0 exchanges population with level 1 alone, so steadiness of $p_0$ requires $I_0=0$. Steadiness of level $n$, for $1\le n\le N-1$, requires $I_{n-1}=I_n$. Hence every $I_n$ vanishes. The factor $n+1$ multiplies both terms and cancels:

$$u\,p_n=d\,p_{n+1}\quad\Rightarrow\quad \frac{p_{n+1}}{p_n}=r .$$

With $\sum_n p_n=1$ this gives

$$p_n=\frac{r^n}{Z_N}=\frac{(1-r)\,r^n}{1-r^{N+1}} .$$

The distribution is that of a thermal oscillator at an effective temperature $T^*$ defined by $r=e^{-\hbar\omega/k_BT^*}$. Truncation changes the normalization but not the ratio. $\square$

## Lemma 2: the breaking rate is a steady flux

*Let $J=kp_N$ be the exit flux of the replenished ladder in its normalized steady state. Then $R=J$.*

*Proof.* Write the equations without replenishment as $\dot P=-AP$, with $P(0)=e_0$, the unit vector of level 0. Every level can reach the exit, so $P(t)\to0$ and $A$ has no zero eigenvalue. Let $\tau_n=\int_0^\infty P_n\,dt$ be the mean time spent in level $n$. Integrating the equation of motion over all times gives

$$0-e_0=-A\tau\quad\Rightarrow\quad A\tau=e_0 .$$

Replenishment adds a source $J$ to level 0, so its steady state satisfies $Ap=Je_0$. Since $A$ is invertible, $p=J\tau$. Summing over levels,

$$1=\sum_n p_n=J\sum_n\tau_n .$$

The sum $\sum_n\tau_n$ is the time integral of the survival probability, which is the mean lifetime $1/R$. Hence $J=R$. $\square$

## Lemma 3: profile and lifetime of the open ladder

*For any $k>0$,*

$$p_n=R\,r^n\left[\frac1{k\,r^N}+\sum_{m=n}^{N-1}\frac1{(m+1)\,u\,r^m}\right],$$

$$\frac1R=\frac{Z_N}{k\,r^N}+\sum_{m=0}^{N-1}\frac{Z_m}{(m+1)\,u\,r^m}.$$

*Proof.* Replenishment carries population from the exit straight to level 0 and crosses no rung. Steadiness of level $N$ gives $I_{N-1}=kp_N=R$, and steadiness of the levels between 0 and $N$ gives $I_{n-1}=I_n$. Thus $I_n=R$ on every rung.

Set $p_n=r^nq_n$. Because $d\,r^{n+1}=u\,r^n$, both terms of the current have the same prefactor:

$$(n+1)\,u\,r^n\,(q_n-q_{n+1})=R\quad\Rightarrow\quad q_n-q_{n+1}=\frac{R}{(n+1)\,u\,r^n}.$$

At the top, $q_N=p_N/r^N=R/(k\,r^N)$. Adding the differences from rung $n$ to rung $N-1$ gives the profile.

For the lifetime, sum the profile over $n$ and use $\sum_np_n=1$. The first term in the bracket is multiplied by $\sum_{n=0}^Nr^n=Z_N$. In the double sum, exchange the order: a given $m$ occurs for $n=0,\dots,m$, so it is multiplied by $\sum_{n=0}^m r^n=Z_m$. Division by $R$ gives the second formula. $\square$

## Proof of (b), and where the ratio changes

Steadiness of level $N$ reads $Nu\,p_{N-1}=(Nd+k)\,p_N$, which is (b). $\square$

On a general rung, $I_n=R$ gives

$$\frac{p_{n+1}}{p_n}=r\left[1-\frac{R}{(n+1)\,u\,p_n}\right].$$

The second term in the bracket is the net current divided by the upward traffic. For small $r$ and $n<N$ the population $p_n$ is close to $r^n$, so this term grows by a factor of order $1/r$ from one rung to the next. The ladder stays near the closed distribution at the bottom and is depleted at the top.

Without replenishment there is instead a slowest decaying mode, proportional to $e^{-\lambda t}$. Setting $\dot p_N=-\lambda p_N$ changes the top ratio to $Nu/(Nd+k-\lambda)$. When $\lambda\ll Nd+k$, this is nearly the replenished value.

## Proof of (c)

Multiply the lifetime formula by $r^N$ and replace $u$ by $rd$:

$$\frac{r^N}{R}=\frac{Z_N}{k}+\sum_{m=0}^{N-1}\frac{r^{N-1-m}Z_m}{(m+1)\,d}.$$

The term $m=N-1$ is $Z_{N-1}/(Nd)$. All terms with smaller $m$ carry at least one factor $r$. Since $Z_m=1+O(r)$,

$$\frac{r^N}{R}=\frac1k\,[1+O(r)]+\frac1{Nd}\,[1+O(r)]=\left(\frac1k+\frac1{Nd}\right)[1+O(r)].$$

The constants in $O(r)$ depend on $N$ but not on $k$, and both terms are positive, so the relative error is uniform in $k$. Inversion gives (c). $\square$

The two inverse rates are those of two processes that compete at level $N$: exit at rate $k$ and return to level $N-1$ at rate $Nd$. The limits are

$$R\simeq k\,r^N\quad(k\ll Nd),\qquad R\simeq Nd\,r^N=Nu\,r^{N-1}\quad(k\gg Nd).$$

For slow exit, the rate is the undisturbed population of the top level times $k$. For fast exit, a bond that reaches level $N$ is as good as broken, and the result is that of a ladder one level shorter whose exit is its next step.

## Proof of (d), and the first correction

With $k=(N+1)u$, the exit term of Lemma 3 has the form of the summand at $m=N$, so it joins the sum:

$$\frac1R=\sum_{m=0}^{N}\frac{Z_m}{(m+1)\,u\,r^m}.$$

Multiply by the proposed leading rate $R_0=(N+1)u\,r^N$:

$$\frac{R_0}{R}=\sum_{m=0}^{N}\frac{N+1}{m+1}\,r^{N-m}Z_m
=Z_N+\frac{N+1}{N}\,r\,Z_{N-1}+O(r^2).$$

Keeping terms through first order,

$$\frac{R_0}{R}=1+r+\frac{N+1}{N}\,r+O(r^2)=1+\frac{2N+1}{N}\,r+O(r^2).$$

Inversion changes the sign of the linear term and proves (d). $\square$

The two linear terms have separate origins. The term $r$ comes from $Z_N$, the normalization of the closed ladder: level 0 does not hold the whole population. The term $(N+1)r/N$ equals $k/(Nd)$, the depletion of the top level in (b). Multiplying $R_0$ by $1-r$ therefore accounts for the first effect and misses the second, which is larger by the factor $(N+1)/N$.

All terms in $R_0/R$ are positive and $Z_N>1$, so $R<R_0$ for every $r>0$: the leading rate is an overestimate. The opposite limit shows how large the excess can become. As $s\to\infty$ at fixed $\gamma$, $r\to1$ and $Z_m\to m+1$. Each of the $N+1$ terms in $1/R$ then tends to $1/u$, so that

$$R\to\frac{u}{N+1},\qquad \frac{R_0}{R}\to(N+1)^2 .$$

A closed ladder would be evenly filled in this limit. In the replenished open ladder the exit depletes the upper levels, and the profile of Lemma 3 tends to

$$p_n\to\frac1{N+1}\sum_{m=n}^{N}\frac1{m+1}.$$

The excited levels then hold a share of the population that is not small, and the picture of a rare climb from the ground level no longer applies. This limit relies on exactly equal electron coefficients. If the downward one is larger, $r$ saturates at their ratio, below 1, and $R_0/R$ stays below $(N+1)^2$. For $N=10$ and a ratio 0.77 it tends to about 23 instead of 121.

## Remark on time scales

On an untruncated ladder the mean quantum number obeys

$$\frac{d\langle n\rangle}{dt}=u\,(\langle n\rangle+1)-d\,\langle n\rangle=u-(d-u)\langle n\rangle .$$

It relaxes at the rate $d-u=\gamma$, from which the electron coefficient $s$ has cancelled because it was assumed equal in both directions; otherwise the difference of the two coefficients adds to $\gamma$. If $R\ll\gamma$, the populations settle long before an appreciable fraction of bonds has broken. Survival is then nearly $e^{-Rt}$, and $R$ nearly equals the slowest decay eigenvalue $\lambda$. A numerical test on a ladder with $N=4$, $u/d=0.1$ and $k/d=0.5$ found the survival probability within $10^{-3}$ of the exponential at one half, one and two mean lifetimes.

## Remark on the power law

For a cold bath, $n_B\to0$, one has $u=s$ and $r=s/(\gamma+s)$. Replacing $r^N$ by $(s/\gamma)^N$ drops a factor $(1+s/\gamma)^{-N}$, so the source must be weak in the sense $Ns\ll\gamma$. Then

$$R\simeq(N+1)\frac{s^{N+1}}{\gamma^N}\quad\text{(next-step exit)},\qquad
R\simeq\frac{k}{1+k/(N\gamma)}\left(\frac s\gamma\right)^{N}\quad\text{(fixed }k).$$

The exponent counts the steps driven by the source: $N$ to reach the top level, and one more if the source also drives the exit. Outside this limit the slope is local. Since $du/ds=dd/ds=1$, the leading rate has

$$\frac{d\ln R_0}{d\ln s}=(N+1)\frac su-N\frac sd .$$

## Worked example

The parameters are round model values and do not describe a particular bond: $\hbar\omega=0.25$ eV, a barrier 2.6 eV above the ground level, $\gamma=10^9$ s$^{-1}$, $T=300$ K and $s=5\times10^7$ s$^{-1}$, with exit by the next step. Ten quanta make 2.50 eV and eleven make 2.75 eV, so $N=10$.

**Coefficients.** The bath occupation is $n_B=6.313\times10^{-5}$. Therefore

$$u=(6.313\times10^4+5\times10^7)\ \mathrm{s^{-1}}=5.006\times10^7\ \mathrm{s^{-1}},$$

$d=1.050\times10^9$ s$^{-1}$ and $r=0.04768$. The bath alone would give $r_{\rm th}=6.312\times10^{-5}$. Since $\ln(1/r)$ is inversely proportional to temperature,

$$T^*=300\ \mathrm K\times\frac{\ln(1/r_{\rm th})}{\ln(1/r)}=300\ \mathrm K\times\frac{9.670}{3.043}\simeq953\ \mathrm K .$$

**Populations.** In the open ladder $p_1/p_0$ is still 0.04768, while the top ratio is $r/(1+1.1\,r)=0.0453$, about 5% below $r$.

**Rate.** With $r^{10}=6.068\times10^{-14}$ and $k=11u=5.507\times10^8$ s$^{-1}$,

$$R_0=5.507\times10^8\times6.068\times10^{-14}\ \mathrm{s^{-1}}=3.34\times10^{-5}\ \mathrm{s^{-1}} .$$

The full lifetime sum gives $R=3.015\times10^{-5}$ s$^{-1}$, a mean lifetime of $3.32\times10^4$ s, or 9.2 h. Relative to this value, $R_0$ is 10.8% too high and $R_0(1-r)$ is 5.5% too high. The complete first correction, $1-2.1\,r=0.900$, gives $3.007\times10^{-5}$ s$^{-1}$, which is 0.3% too low.

The slowest decay eigenvalue agrees with $R$ to all printed digits, and the next one is $10^9$ s$^{-1}$, equal to $\gamma$ at that precision. Relaxation in about 1 ns is thus far faster than breaking.

**Effect of the source.** The bath alone gives $7.0\times10^{-37}$ s$^{-1}$. The electrons raise the rate by a factor of about $4\times10^{31}$, although they raise $r$ by a factor of only about 755, because $r$ enters to the tenth power and $u$ once more. The local slope of the leading rate is $10.99-0.48=10.51$. The first correction lowers it by about 0.1, in accord with the value 10.41 obtained from the full ladder.

**Range of validity.** In the scan over $s$ in the numerical output, $R_0/R$ is 1.02 at $r=0.010$, 1.47 at $r=0.167$ and 4.5 at $r=0.50$. For $N=10$ the excess is about $2.1\,r$ at small $r$, so the leading rate is good to a few per cent only when $r$ is below about 0.02. At $r=0.50$ the first-order factor $1-2.1\,r$ is even negative, so the full sum of Lemma 3 is needed there. That sum solves the stated rate equations without expansion in $r$, but it does not restore the physics left out of the model. In a real bond the level spacing shrinks towards the barrier, which changes both the number of steps and the coefficients of each step. The change is large: a Morse well with the same fundamental of 0.25 eV and its dissociation limit 2.6 eV above the ground level has its top level at $n=20$, not 10, and its $9\to10$ spacing is only 0.136 eV. The exponent and lifetime above therefore belong to the harmonic model and are not predictions for Si–H.

## Calculated quantities

```
vibrational quantum: 0.25 eV
barrier above ground level: 2.6 eV
top bound level N: 10
temperature: 300 K
bath decay rate gamma: 1e+09 1/s
electron coefficient s: 5e+07 1/s
bath occupation n_B: 6.3127e-05
upward coefficient u: 5.00631e+07 1/s
downward coefficient d: 1.05006e+09 1/s
ratio r = u/d: 0.047676
effective temperature T*: 953.28 K
closed-ladder population of level 0: 0.95232
closed-ladder population of level N: 5.7784e-14
open-ladder population of level N: 5.4752e-14
open-ladder ratio p1/p0: 0.047676
open-ladder ratio pN/p(N-1): 0.045301
exit rate k = (N+1)u: 5.5069e+08 1/s
leading breaking rate: 3.3415e-05 1/s
leading rate times (1-r): 3.1822e-05 1/s
rate with full first correction: 3.0069e-05 1/s
exact ladder breaking rate: 3.0152e-05 1/s
leading/exact rate: 1.1082
exact ladder mean lifetime: 33166 s
exact ladder mean lifetime: 9.2127 h
slowest decay eigenvalue: 3.0152e-05 1/s
second decay eigenvalue: 1e+09 1/s
thermal-only ratio r: 6.3123e-05
thermal-only breaking rate: 6.9726e-37 1/s
local exponent dlnR/dlns: 10.41
weak-source exponent, next-rung exit: 10.9988
weak-source exponent, fixed exit k=gamma: 9.9989
scan: s/gamma, r, leading (1/s), exact (1/s), leading/exact
  0.01, 0.00996, 1.0665e-12, 1.0443e-12, 1.0213
  0.05, 0.04768, 3.3415e-05, 3.0152e-05, 1.1082
  0.2, 0.16671, 3.6491e+01, 2.4818e+01, 1.4704
  1, 0.50002, 1.0746e+07, 2.3790e+06, 4.5171
```
